**Instability of two equal particles that exchange atoms**

The program tests that two supported caps of $N_0$ atoms each, with fixed contact angle and a fixed total number of atoms, are at a free-energy maximum when equal. Here $\gamma$ is the surface energy, $\Omega$ the atomic volume, $R$ the radius of curvature, $\mu=2\gamma\Omega/R$ the chemical potential above bulk, $x_0=\mu_0/kT$ its scaled value at equal size, and $J$ the exchange rate. It asserts the Gibbs–Thomson law by relaxing the cap shape numerically, and asserts that the pair energy falls as the sizes separate. It also asserts that a pinned contact line reverses the sign of $d\mu/dN$ at the hemisphere, and that a shared adatom pool leaves the unequal-size instability in place. The growth time $3N_0/(2Jx_0)$ is compared with integration of the rate equation for a constant and for a size-dependent conductance, and the winning probability with a discrete exchange chain. For rough platinum values at 2 nm and 573 K, the output gives $\mu_0=0.235$ eV, a growth time of 524 s for an assumed $J=1$ atom/s, and a noise scale of 23 atoms. The largest neglected effect that it sizes is the barrier to a new facet layer, about 0.89 eV or $18kT$ for an assumed step energy of 1 eV/nm. That value is probably low: a faceted 2 nm particle in balance at $\mu_0$ needs about 2.2 eV/nm, which raises the barrier to about 4.4 eV.

## Program and output

```python
"""
Result under test: two equal supported particles that share a fixed number of
atoms sit at a free-energy MAXIMUM when each keeps its equilibrium cap shape,
because mu = 2*gamma*Omega/R falls as atoms are added. A small difference d
(N1 = N0 + d, N2 = N0 - d) grows at the rate 2*J*x0/(3*N0), x0 = mu0/kT.
Symbols: gamma surface energy, Omega atomic volume, R radius of curvature,
theta contact angle, N number of atoms, J atoms per second that leave one
particle and reach the other at equal size. Energies in eV, lengths in nm.
Counter-case: a pinned contact line below 90 degrees makes equal sizes stable.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ndtr

# Rough typical values for platinum on an oxide
gamma_si = 2.5                       # J/m^2
lattice = 0.392                      # nm, fcc
theta_deg = 110.0
temperature = 573.0                  # K
R0 = 2.0                             # nm
J = 1.0                              # atoms/s, assumed round value
d0 = 50                              # atoms, initial imbalance
tolman = 0.05                        # nm, assumed, sign uncertain
line_tension = 0.1                   # eV/nm, rough
step_energy = 1.0                    # eV/nm, assumed, probably low

gamma = gamma_si / sc.e * 1e-18      # eV/nm^2
omega = lattice**3 / 4
kT = sc.k * temperature / sc.e
theta = np.radians(theta_deg)


def cap_volume(R, angle):
    c = np.cos(angle)
    return np.pi / 3 * R**3 * (2 + c) * (1 - c)**2


def relaxed_cap(N, angle=theta):
    """Minimise interface energy over cap height at fixed volume."""
    V = N * omega
    hmax = (6 * V / np.pi)**(1 / 3)

    def energy(h):
        b2 = (6 * V / (np.pi * h) - h * h) / 3
        return gamma * np.pi * (b2 + h * h - np.cos(angle) * b2)

    best = minimize_scalar(energy, bounds=(0.01 * hmax, 0.99999 * hmax),
                           method="bounded", options={"xatol": 1e-9})
    return best.fun, best.x


def f(N):
    return relaxed_cap(N)[0]


def second_difference(fn, x, h):
    return (fn(x + h) - 2 * fn(x) + fn(x - h)) / h**2


# Gibbs-Thomson law from numerical shape relaxation, several angles and sizes
for angle_deg in (60.0, 90.0, 110.0):
    for R in (1.5, 4.0):
        a = np.radians(angle_deg)
        N = cap_volume(R, a) / omega
        h = 0.01 * N
        slope = (relaxed_cap(N + h, a)[0] - relaxed_cap(N - h, a)[0]) / (2 * h)
        assert abs(slope / (2 * gamma * omega / R) - 1) < 3e-5
        assert abs(relaxed_cap(N, a)[1] / (R * (1 - np.cos(a))) - 1) < 1e-5

N0 = cap_volume(R0, theta) / omega
mu0 = 2 * gamma * omega / R0
x0 = mu0 / kT
curvature = -mu0 / (3 * N0)
assert abs(second_difference(f, N0, 0.02 * N0) / curvature - 1) < 3e-4

# The pair energy falls all the way from equal sizes to one particle
pair = [f(N0 * (1 + s)) + f(N0 * (1 - s)) for s in np.linspace(0, 0.999, 60)]
assert np.all(np.diff(pair) < 0)
released = 2 * f(N0) - f(2 * N0)
assert abs(released / ((2 - 2**(2 / 3)) * 1.5 * mu0 * N0) - 1) < 1e-6

# Pinned contact line: base radius b fixed, height set by volume
b = 2.0


def pinned_volume(h):
    return np.pi * h * (3 * b * b + h * h) / 6


def pinned_energy(V):
    h = brentq(lambda z: pinned_volume(z) - V, 1e-6, 20 * b, xtol=1e-13)
    return gamma * np.pi * (b * b + h * h)


def pinned_dmu_dN(h):
    V = pinned_volume(h)
    return omega**2 * second_difference(pinned_energy, V, 0.01 * V)


for h in (0.5 * b, 1.5 * b):
    V = pinned_volume(h)
    dV = 0.001 * V
    pressure = (pinned_energy(V + dV) - pinned_energy(V - dV)) / (2 * dV)
    assert abs(pressure / (4 * gamma * h / (b * b + h * h)) - 1) < 1e-4
h60, h120 = b * np.tan(np.radians(30)), b * np.tan(np.radians(60))
pin60, pin120 = pinned_dmu_dN(h60), pinned_dmu_dN(h120)
assert pin60 > 0 > pin120
h_turn = brentq(pinned_dmu_dN, 0.5 * b, 1.5 * b)
assert abs(h_turn / b - 1) < 2e-3

# Finite adatom pool (ideal), in equilibrium with both particles
pool_limit = 2 * kT / abs(curvature)


def pool_modes(pool):
    def total(n1, n2):
        left = pool - n1 - n2
        g = kT * left * (np.log(left / pool) - 1) + mu0 * left
        return f(N0 + n1) + f(N0 + n2) + g
    s = 2.0
    H11 = (total(s, 0) - 2 * total(0, 0) + total(-s, 0)) / s**2
    H22 = (total(0, s) - 2 * total(0, 0) + total(0, -s)) / s**2
    H12 = (total(s, s) - total(s, -s) - total(-s, s) + total(-s, -s)) / (4 * s**2)
    return np.linalg.eigh(np.array([[H11, H12], [H12, H22]]))


for factor, sign in ((0.5, 1), (2.0, -1)):
    values, vectors = pool_modes(factor * pool_limit)
    assert abs(values[0] / curvature - 1) < 1e-3
    assert abs(vectors[0, 0] + vectors[1, 0]) < 1e-3
    assert np.sign(values[1]) == sign


# Exchange kinetics from the rate equation, without random scatter
def x_of(N):
    return x0 * (N / N0)**(-1 / 3)


def net_rate(d, power=0.0):
    n1, n2 = N0 + d, N0 - d
    conductance = (n1 * n2 / N0**2)**power
    return J * conductance * (np.exp(x_of(n2) - x0) - np.exp(x_of(n1) - x0))


growth = 2 * J * x0 / (3 * N0)
tau = 1 / growth
for power in (0.0, 2 / 3):
    run = solve_ivp(lambda t, y: [net_rate(y[0], power)], (0, tau),
                    [1e-3 * N0], rtol=1e-10, atol=1e-10)
    measured = np.log(run.y[0, -1] / run.y[0, 0]) / tau
    assert abs(measured / growth - 1) < 2e-4


def nearly_gone(t, y):
    return y[0] - 0.9 * N0


nearly_gone.terminal = True
run = solve_ivp(lambda t, y: [net_rate(y[0])], (0, 20 * tau), [float(d0)],
                rtol=1e-9, atol=1e-9, events=nearly_gone, dense_output=True)
t_tenth = run.t_events[0][0]
t_quad = quad(lambda d: 1 / net_rate(d), d0, 0.9 * N0, limit=200)[0]
assert abs(t_quad / t_tenth - 1) < 1e-5
t_rest = quad(lambda d: 1 / net_rate(d), 0.9 * N0, N0 - 1, limit=200)[0]

# Random single-atom exchange: chance that the larger particle wins
spread = np.sqrt(J * tau)
M = int(0.8 * N0)
n = np.arange(-M + 1, M)
up = J * np.exp(x_of(N0 - n) - x0)
down = J * np.exp(x_of(N0 + n) - x0)
bands = np.zeros((3, n.size))
bands[0, 1:] = up[:-1]
bands[1] = -(up + down)
bands[2, :-1] = down[1:]
rhs = np.zeros(n.size)
rhs[-1] = -up[-1]
win = solve_banded((1, 1), bands, rhs)
for d in (5, 10, 20, d0):
    assert abs(win[d + M - 1] - ndtr(d / spread)) < 3e-3

# Sizes of neglected effects
radius = lambda N: R0 * (N / N0)**(1 / 3)
base = second_difference(f, N0, 0.02 * N0)
soft = second_difference(lambda N: f(N) * (1 - 2 * tolman / radius(N)),
                         N0, 0.02 * N0) / base
assert abs(soft - (1 - 2 * tolman / R0)) < 1e-3
line = second_difference(
    lambda N: 2 * np.pi * radius(N) * np.sin(theta) * line_tension,
    N0, 0.02 * N0) / base
line_formula = 2 * np.pi * R0 * np.sin(theta) * line_tension / (1.5 * mu0 * N0)
assert abs(line / line_formula - 1) < 1e-3
site = np.sqrt(3) / 4 * lattice**2
top = minimize_scalar(
    lambda r: -(2 * np.pi * r * step_energy - np.pi * r * r * mu0 / site),
    bounds=(0, R0), method="bounded", options={"xatol": 1e-9})
barrier = np.pi * step_energy**2 * site / mu0
assert abs(-top.fun / barrier - 1) < 1e-8

R1, R2 = radius(N0 + d0), radius(N0 - d0)
mu1, mu2 = mu0 * R0 / R1, mu0 * R0 / R2
print(f"surface energy (rough): {gamma_si} J/m2 = {gamma:.2f} eV/nm2")
print(f"lattice constant (rough): {lattice} nm")
print(f"atomic volume: {omega:.5f} nm3")
print(f"contact angle: {theta_deg:.0f} deg; temperature: {temperature:.0f} K")
print(f"kT: {kT:.5f} eV")
print(f"initial equal radius R0: {R0:.2f} nm")
print(f"atoms per particle N0: {N0:.1f}")
print(f"mu0 above bulk: {mu0:.4f} eV; x0 = mu0/kT: {x0:.3f}")
print(f"exp(x0): {np.exp(x0):.1f}; linearised 1+x0: {1 + x0:.2f}")
print(f"surface free energy of one particle: {f(N0):.1f} eV")
print(f"dmu/dN, free cap: {curvature * 1e6:.2f} micro-eV per atom")
print(f"energy released by full merging: {released:.1f} eV")
print(f"final single radius: {radius(2 * N0):.3f} nm")
print(f"pinned base radius: {b:.2f} nm")
print(f"dmu/dN pinned, 60 deg: {pin60 * 1e6:+.2f} micro-eV per atom")
print(f"dmu/dN pinned, 120 deg: {pin120 * 1e6:+.2f} micro-eV per atom")
print(f"pinned turning point height/base radius: {h_turn / b:.4f}")
print(f"pool size limit for stable common mode: {pool_limit:.0f} atoms")
print(f"initial imbalance d0: {d0} atoms")
print(f"initial radii: {R1:.4f} and {R2:.4f} nm")
print(f"initial mu: {mu1:.5f} and {mu2:.5f} eV")
print(f"initial mu difference: {(mu2 - mu1) * 1000:.3f} meV")
print(f"assumed exchange rate J: {J:.1f} atoms/s")
print(f"initial net transfer: {net_rate(d0):.4f} atoms/s")
print(f"growth time tau: {tau:.1f} s")
for k in (0, 1, 2):
    d = run.sol(k * tau)[0]
    print(f"t={k} tau: d={d:.1f} atoms (linear {d0 * np.exp(k):.1f}), "
          f"R={radius(N0 + d):.3f}, {radius(N0 - d):.3f} nm")
print(f"time until smaller has N0/10 atoms: {t_tenth:.1f} s"
      f" = {t_tenth / tau:.3f} tau")
print(f"further time down to one atom: {t_rest:.2f} s")
print(f"noise scale of d: {spread:.2f} atoms")
for d in (10, 20, d0):
    print(f"larger wins, d0={d}: chain {win[d + M - 1]:.4f}, "
          f"formula {ndtr(d / spread):.4f}")
print(f"Tolman length (assumed, sign uncertain): {tolman} nm; dmu/dN factor: {soft:.4f}")
print(f"line tension (rough): {line_tension} eV/nm; "
      f"adds {line * 100:.3f} % to dmu/dN")
print(f"step energy (assumed, probably low): {step_energy} eV/nm")
print(f"area per facet atom: {site:.5f} nm2")
print(f"facet nucleus radius: {top.x:.3f} nm; "
      f"atoms: {np.pi * top.x**2 / site:.1f}")
print(f"facet barrier: {barrier:.3f} eV = {barrier / kT:.1f} kT")
print(f"facet slowing factor exp(-G*/kT): {np.exp(-barrier / kT):.1e}")
print("all good")
```

Printed output:

```
surface energy (rough): 2.5 J/m2 = 15.60 eV/nm2
lattice constant (rough): 0.392 nm
atomic volume: 0.01506 nm3
contact angle: 110 deg; temperature: 573 K
kT: 0.04938 eV
initial equal radius R0: 2.00 nm
atoms per particle N0: 1661.2
mu0 above bulk: 0.2350 eV; x0 = mu0/kT: 4.759
exp(x0): 116.6; linearised 1+x0: 5.76
surface free energy of one particle: 585.5 eV
dmu/dN, free cap: -47.15 micro-eV per atom
energy released by full merging: 241.6 eV
final single radius: 2.520 nm
pinned base radius: 2.00 nm
dmu/dN pinned, 60 deg: +158.40 micro-eV per atom
dmu/dN pinned, 120 deg: -17.60 micro-eV per atom
pinned turning point height/base radius: 1.0000
pool size limit for stable common mode: 2094 atoms
initial imbalance d0: 50 atoms
initial radii: 2.0199 and 1.9797 nm
initial mu: 0.23267 and 0.23738 eV
initial mu difference: 4.717 meV
assumed exchange rate J: 1.0 atoms/s
initial net transfer: 0.0957 atoms/s
growth time tau: 523.6 s
t=0 tau: d=50.0 atoms (linear 50.0), R=2.020, 1.980 nm
t=1 tau: d=136.7 atoms (linear 135.9), R=2.053, 1.944 nm
t=2 tau: d=389.8 atoms (linear 369.5), R=2.146, 1.829 nm
time until smaller has N0/10 atoms: 1429.7 s = 2.731 tau
further time down to one atom: 0.15 s
noise scale of d: 22.88 atoms
larger wins, d0=10: chain 0.6690, formula 0.6689
larger wins, d0=20: chain 0.8090, formula 0.8089
larger wins, d0=50: chain 0.9856, formula 0.9856
Tolman length (assumed, sign uncertain): 0.05 nm; dmu/dN factor: 0.9500
line tension (rough): 0.1 eV/nm; adds 0.202 % to dmu/dN
step energy (assumed, probably low): 1.0 eV/nm
area per facet atom: 0.06654 nm2
facet nucleus radius: 0.283 nm; atoms: 3.8
facet barrier: 0.890 eV = 18.0 kT
facet slowing factor exp(-G*/kT): 1.5e-08
all good
```
